# Total and Per-Spin Iso-Orbital Indicators in Broken-Symmetry H2: a numerical check

```python
"""
Result under test (Hartree atomic units), one real orbital per spin:
    tau - tau_W = n |grad zeta|^2 / (8 (1 - zeta^2))
n = n_up + n_dn, zeta = (n_up - n_dn)/n, tau = sum of |grad phi|^2/2,
tau_W = |grad n|^2/(8 n).  alpha = (tau - tau_W)/tau_unif(n, zeta).
Hence alpha > 0 in broken-symmetry H2 although each per-spin alpha is 0.
"""
import numpy as np
import sympy as sp
from scipy import constants
from pyscf import gto, scf, dft

BOHR_IN_ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE_IN_EV = constants.physical_constants["Hartree energy in eV"][0]
C_UNIF = 0.3 * (3 * np.pi**2) ** (2 / 3)


def symbolic_check():
    """Identity for arbitrary amplitudes f, g and phases S, T."""
    x, y = sp.symbols("x y", real=True)
    f, g, S, T = [sp.Function(name, real=True)(x, y) for name in "fgST"]
    axes = (x, y)

    def kinetic(amplitude, phase):
        orbital = amplitude * sp.exp(sp.I * phase)
        conjugate = amplitude * sp.exp(-sp.I * phase)
        return sum(sp.expand(sp.diff(orbital, v) * sp.diff(conjugate, v))
                   for v in axes) / 2

    def square_gradient(u):
        return sum(sp.diff(u, v) ** 2 for v in axes)

    n = f**2 + g**2
    zeta = (f**2 - g**2) / n
    excess = kinetic(f, S) + kinetic(g, T) - square_gradient(n) / (8 * n)
    zeta_term = n * square_gradient(zeta) / (8 * (1 - zeta**2))
    phase_term = (f**2 * square_gradient(S) + g**2 * square_gradient(T)) / 2
    regular = sum((f * sp.diff(g, v) - g * sp.diff(f, v)) ** 2
                  for v in axes) / (2 * n)
    assert sp.cancel(sp.together(excess - zeta_term - phase_term)) == 0
    assert sp.cancel(sp.together(regular - zeta_term)) == 0


def fields(mol, dms, points):
    """Spin densities (2,N), gradients (2,3,N), kinetic densities (2,N)."""
    ao = dft.numint.eval_ao(mol, points, deriv=1)
    dens, grad, tau = [], [], []
    for dm in dms:
        contracted = ao[0] @ dm
        dens.append(np.sum(contracted * ao[0], axis=1))
        grad.append([2 * np.sum(contracted * ao[k], axis=1)
                     for k in (1, 2, 3)])
        tau.append(0.5 * sum(np.sum((ao[k] @ dm) * ao[k], axis=1)
                             for k in (1, 2, 3)))
    return np.array(dens), np.array(grad), np.array(tau)


def weizsaecker(density, gradient):
    return np.sum(gradient**2, axis=0) / (8 * density)


def uniform_tau(dens):
    n = dens.sum(axis=0)
    zeta = np.clip((dens[0] - dens[1]) / n, -1, 1)
    spin_factor = ((1 + zeta) ** (5 / 3) + (1 - zeta) ** (5 / 3)) / 2
    return C_UNIF * n ** (5 / 3) * spin_factor


def indicators(dens, grad, tau):
    """Total-density alpha and the two per-spin alphas."""
    tau_w = weizsaecker(dens.sum(axis=0), grad.sum(axis=0))
    total = (tau.sum(axis=0) - tau_w) / uniform_tau(dens)
    per_spin = [(tau[s] - weizsaecker(dens[s], grad[s]))
                / (C_UNIF * 2 ** (2 / 3) * dens[s] ** (5 / 3))
                for s in (0, 1)]
    return total, np.array(per_spin)


def numerical_gradient(function, points, step=2e-3):
    """Fourth-order central differences."""
    result = []
    for k in range(3):
        d = np.zeros(3)
        d[k] = step
        result.append((8 * (function(points + d) - function(points - d))
                       - function(points + 2 * d)
                       + function(points - 2 * d)) / (12 * step))
    return np.array(result)


def polarization_gradient(mol, dms, points):
    def zeta(p):
        dens = fields(mol, dms, p)[0]
        return (dens[0] - dens[1]) / dens.sum(axis=0)
    return numerical_gradient(zeta, points)


def hydrogen_molecule(distance):
    return gto.M(atom=[["H", (0, 0, -distance / 2)],
                       ["H", (0, 0, distance / 2)]],
                 unit="Bohr", basis="cc-pvtz", verbose=0)


def broken_symmetry(distance):
    mol = hydrogen_molecule(distance)
    size = mol.nao_nr()
    guess = np.zeros((2, size, size))
    guess[0, 0, 0] = 1.0
    guess[1, size // 2, size // 2] = 1.0
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-12
    mf.max_cycle = 200
    mf.kernel(dm0=guess)
    assert mf.converged
    return mol, mf, np.asarray(mf.make_rdm1())


symbolic_check()
rng = np.random.default_rng(7)

# Broken-symmetry H2: orbital definition against differentiated zeta.
R = 4.0
mol, mf, dms = broken_symmetry(R)
sample = rng.uniform([-2, -2, -3.5], [2, 2, 3.5], size=(200, 3))
dens, grad, tau = fields(mol, dms, sample)
n = dens.sum(axis=0)
excess = tau.sum(axis=0) - weizsaecker(n, grad.sum(axis=0))
dzeta2 = np.sum(polarization_gradient(mol, dms, sample) ** 2, axis=0)
one_minus_z2 = 4 * dens[0] * dens[1] / n**2
from_zeta = n * dzeta2 / (8 * one_minus_z2)
identity_error = np.max(np.abs(excess - from_zeta) / n)
assert identity_error < 1e-6
alpha, alpha_spin = indicators(dens, grad, tau)
zeta = (dens[0] - dens[1]) / n
spin_factor = ((1 + zeta) ** (5 / 3) + (1 - zeta) ** (5 / 3)) / 2
alpha_closed = 5 * dzeta2 / (12 * (3 * np.pi**2) ** (2 / 3)
                             * n ** (2 / 3) * one_minus_z2 * spin_factor)
assert np.allclose(alpha, alpha_closed, rtol=1e-5, atol=1e-5)
assert np.max(np.abs(alpha_spin)) < 1e-8
assert np.max(alpha) > 0.1

print("H2, UHF/cc-pVTZ, broken symmetry; atomic units unless stated")
print(f"bond length R = {R:.3f} bohr = {R * BOHR_IN_ANGSTROM:.4f} angstrom")
print(f"UHF total energy = {mf.e_tot:.6f} hartree")
print(f"largest identity error per electron = {identity_error:.1e} hartree")
print(f"largest |per-spin alpha| at 200 points = "
      f"{np.max(np.abs(alpha_spin)):.1e}")

# Profile along the bond axis, measured from the midpoint.
heights = np.array([0.0, 0.5, 1.0, 1.5, 2.0, 3.0])
axis = np.column_stack([0 * heights, 0 * heights, heights])
dens, grad, tau = fields(mol, dms, axis)
n_axis = dens.sum(axis=0)
tau_w_axis = weizsaecker(n_axis, grad.sum(axis=0))
alpha_axis, spin_axis = indicators(dens, grad, tau)
assert tau_w_axis[0] < 1e-8 and alpha_axis[0] > 1
assert np.max(np.abs(spin_axis)) < 1e-8
print("axis: z/bohr, n/bohr^-3, zeta, tau and tau_W/(hartree bohr^-3), alpha")
for i, z in enumerate(heights):
    polarization = (dens[0, i] - dens[1, i]) / n_axis[i]
    print(f"  {z:4.1f} {n_axis[i]:9.6f} {polarization:9.5f} "
          f"{tau[:, i].sum():9.6f} {tau_w_axis[i]:9.6f} {alpha_axis[i]:9.5f}")
mid_dzeta = polarization_gradient(mol, dms, axis[:1])[2, 0]
print(f"midpoint d(zeta)/dz = {mid_dzeta:.5f} bohr^-1")

# Restricted solution at the same distance has no polarization.
rhf = scf.RHF(mol)
rhf.conv_tol = 1e-12
rhf.kernel()
assert rhf.converged
half = np.asarray(rhf.make_rdm1()) / 2
alpha_rhf, spin_rhf = indicators(*fields(mol, [half, half], axis))
assert max(np.max(np.abs(alpha_rhf)), np.max(np.abs(spin_rhf))) < 1e-8
print(f"restricted solution: largest |alpha| on axis = "
      f"{np.max(np.abs(alpha_rhf)):.1e}")

# Integrated excess and the response of SCAN correlation.
grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.build()
dens, grad, tau = fields(mol, dms, grid.coords)
keep = dens.sum(axis=0) > 1e-12
dens, grad, tau = dens[:, keep], grad[:, :, keep], tau[:, keep]
weights = grid.weights[keep]
n = dens.sum(axis=0)
total_grad = grad.sum(axis=0)
tau_w = weizsaecker(n, total_grad)
T = np.dot(weights, tau.sum(axis=0))
T_W = np.dot(weights, tau_w)
T_matrix = np.einsum("sij,ji->", dms, mol.intor("int1e_kin"))
assert abs(T - T_matrix) < 1e-4
assert T - T_W > 1e-3
print(f"integral of tau = {T:.5f} hartree")
print(f"integral of tau_W = {T_W:.5f} hartree")
print(f"integral of tau - tau_W = {T - T_W:.5f} hartree "
      f"= {(T - T_W) * HARTREE_IN_EV:.4f} eV")


def functional_rows(density, gradient, kinetic):
    return np.vstack([density, gradient, 0 * density, kinetic])


def energy_density(code, rows, spin):
    return dft.libxc.eval_xc(code, rows, spin=spin, deriv=1)[0]


actual = np.array([functional_rows(dens[s], grad[s], tau[s])
                   for s in (0, 1)])
share = dens / n


def proportional_rows(total_tau):
    """Same n, zeta, grad n; gradients and tau shared in proportion to n_s."""
    return np.array([functional_rows(dens[s], share[s] * total_grad,
                                     share[s] * total_tau) for s in (0, 1)])


c_code, x_code = ",MGGA_C_SCAN", "MGGA_X_SCAN,"
ec_actual = energy_density(c_code, actual, 1)
ec_shared = energy_density(c_code, proportional_rows(tau.sum(axis=0)), 1)
ec_zero = energy_density(c_code, proportional_rows(tau_w), 1)
E_actual, E_shared, E_zero = [np.dot(weights, n * e)
                              for e in (ec_actual, ec_shared, ec_zero)]
assert abs(E_actual - E_shared) < 1e-6
assert np.dot(weights, n * np.abs(ec_actual - ec_zero)) > 1e-5
Ex = np.dot(weights, n * energy_density(x_code, actual, 1))
Ex_scaled = sum(np.dot(weights, dens[s]
                       * energy_density(x_code, 2 * actual[s], 0))
                for s in (0, 1))
assert abs(Ex - Ex_scaled) < 1e-6
print(f"SCAN exchange on this density = {Ex:.6f} hartree")
print(f"SCAN correlation, actual tau = {1000 * E_actual:.4f} millihartree")
print(f"SCAN correlation, tau = tau_W = {1000 * E_zero:.4f} millihartree")
print(f"shift (actual minus tau_W) = "
      f"{1000 * (E_actual - E_zero):.4f} millihartree")

# Two hydrogen 1s orbitals: numerical orbital derivatives against the formula.
centres = np.array([[0, 0, -R / 2], [0, 0, R / 2]])
model_points = rng.uniform([-2, -2, -1.5], [2, 2, 1.5], size=(100, 3))
model_points = np.vstack([model_points, [[0, 0, 0]]])
radii = np.array([np.linalg.norm(model_points - c, axis=1) for c in centres])
far = np.min(radii, axis=0) > 0.3
model_points, radii = model_points[far], radii[:, far]


def slater(centre):
    return lambda p: (np.exp(-np.linalg.norm(p - centre, axis=1))
                      / np.sqrt(np.pi))


def slater_density(p):
    return sum(slater(c)(p) ** 2 for c in centres)


model_tau = sum(0.5 * np.sum(numerical_gradient(slater(c), model_points) ** 2,
                             axis=0) for c in centres)
model_n = slater_density(model_points)
model_excess = model_tau - weizsaecker(
    model_n, numerical_gradient(slater_density, model_points))
cos_gamma = np.sum((model_points - centres[0]) * (model_points - centres[1]),
                   axis=1) / (radii[0] * radii[1])
model_formula = (model_n * (1 - cos_gamma)
                 / (4 * np.cosh(radii[1] - radii[0]) ** 2))
assert np.max(np.abs(model_excess - model_formula) / model_n) < 1e-6


def model_midpoint_alpha(distance):
    return 5 / 3 * (6 * np.pi) ** (-2 / 3) * np.exp(2 * distance / 3)


numeric_mid = model_excess[-1] / (C_UNIF * model_n[-1] ** (5 / 3))
assert abs(numeric_mid / model_midpoint_alpha(R) - 1) < 1e-6

# Midpoint indicator as the bond is stretched.
print("midpoint: R/bohr, zeta at right nucleus, alpha UHF, alpha 1s model")
midpoint_values = []
for distance in (1.4, 3.0, 4.0, 5.0, 6.0):
    m, _, d = broken_symmetry(distance)
    pts = np.array([[0, 0, 0], [0, 0, distance / 2]])
    den, gra, kin = fields(m, d, pts)
    value = indicators(den, gra, kin)[0][0]
    midpoint_values.append(value)
    z_nucleus = (den[0, 1] - den[1, 1]) / den[:, 1].sum()
    print(f"  {distance:3.1f} {z_nucleus:9.5f} {value:10.5f} "
          f"{model_midpoint_alpha(distance):10.5f}")
assert abs(midpoint_values[0]) < 1e-6
assert np.all(np.diff(midpoint_values) > 0)

# Li has two spin-up orbitals: the per-spin Pauli terms must be added.
li = gto.M(atom="Li 0 0 0", spin=1, basis="def2-svp", verbose=0)
li_mf = scf.UHF(li)
li_mf.conv_tol = 1e-11
li_mf.kernel()
assert li_mf.converged
li_dms = np.asarray(li_mf.make_rdm1())
pts = rng.uniform(-1.5, 1.5, size=(150, 3))
pts = pts[np.linalg.norm(pts, axis=1) > 0.3]
dens, grad, tau = fields(li, li_dms, pts)
n = dens.sum(axis=0)
excess = tau.sum(axis=0) - weizsaecker(n, grad.sum(axis=0))
spin_pauli = sum(tau[s] - weizsaecker(dens[s], grad[s]) for s in (0, 1))
dzeta2 = np.sum(polarization_gradient(li, li_dms, pts) ** 2, axis=0)
zeta_term = n**3 * dzeta2 / (32 * dens[0] * dens[1])
li_error = np.max(np.abs(excess - spin_pauli - zeta_term) / n)
assert li_error < 1e-6
assert np.max(spin_pauli / n) > 1e-3
print(f"Li atom, UHF/def2-SVP: decomposition error per electron = "
      f"{li_error:.1e} hartree")
print(f"Li atom: largest per-spin Pauli term per electron = "
      f"{np.max(spin_pauli / n):.4f} hartree")

print("finished without a failed check")
```

Output:

```
H2, UHF/cc-pVTZ, broken symmetry; atomic units unless stated
bond length R = 4.000 bohr = 2.1167 angstrom
UHF total energy = -1.002514 hartree
largest identity error per electron = 4.3e-11 hartree
largest |per-spin alpha| at 200 points = 1.3e-13
axis: z/bohr, n/bohr^-3, zeta, tau and tau_W/(hartree bohr^-3), alpha
   0.0  0.012890   0.00000  0.005070  0.000000   2.49205
   0.5  0.019080  -0.70550  0.008340  0.004819   0.70206
   1.0  0.044779  -0.93217  0.020625  0.019127   0.06141
   1.5  0.116983  -0.97990  0.058652  0.058022   0.00502
   2.0  0.283305  -0.99067  0.000109  0.000002   0.00019
   3.0  0.042408  -0.99490  0.021052  0.021047   0.00021
midpoint d(zeta)/dz = -1.77394 bohr^-1
restricted solution: largest |alpha| on axis = 2.1e-16
integral of tau = 0.98171 hartree
integral of tau_W = 0.93531 hartree
integral of tau - tau_W = 0.04640 hartree = 1.2625 eV
SCAN exchange on this density = -0.617113 hartree
SCAN correlation, actual tau = -6.9078 millihartree
SCAN correlation, tau = tau_W = -5.2803 millihartree
shift (actual minus tau_W) = -1.6275 millihartree
midpoint: R/bohr, zeta at right nucleus, alpha UHF, alpha 1s model
  1.4   0.00000    0.00000    0.59840
  3.0  -0.90638    0.70475    1.73875
  4.0  -0.99067    2.49205    3.38662
  5.0  -0.99888    6.18954    6.59624
  6.0  -0.99985   12.82774   12.84772
Li atom, UHF/def2-SVP: decomposition error per electron = 1.0e-10 hartree
Li atom: largest per-spin Pauli term per electron = 0.6449 hartree
finished without a failed check
```
